Dear colleague,

A round patch of underfill of fixed volume V, pressed by a constant force F between a die and a substrate, thins from the gap h₀ to the gap h_f in the time

t_f = [3μV²/(8πF)] (1/h_f⁴ − 1/h₀⁴),

where μ is the viscosity. The derivation below starts from the equations of viscous flow. It has three parts: the force needed to close the gap at a given speed, the growth of the patch at fixed volume, and the integration over time.

1. PREMISES AND CONVENTIONS

(a) The two faces are flat, smooth, rigid and parallel. The substrate is at rest at z = 0, and the die face is at z = h(t). No bump touches the opposite side during the motion, so the liquid alone carries the load.

(b) The liquid is Newtonian and incompressible, with a viscosity μ that is constant in space and time. Temperature and degree of cure are therefore held fixed in this model. The liquid contains no voids and loses no mass.

(c) The patch is a circular disc of radius R(t), centred under the die. It wets both faces over the whole disc, and its edge stays inside the die outline.

(d) The liquid does not slip on either face.

(e) The gap is thin, h ≪ R, and I keep the leading order in h/R. Inertia of the liquid and of the die, gravity and capillary forces are left out. Section 7 gives measures for liquid inertia and capillarity.

(f) F is the constant downward force that the die transmits to the liquid, over and above the force of the ambient pressure. Correspondingly, p denotes the pressure in excess of ambient.

I use cylindrical coordinates r and z, with radial velocity u and axial velocity w. The closing speed is s = −dh/dt, which is positive while the gap shrinks.

2. THE EQUATIONS IN A THIN GAP

The die displaces liquid at the speed s, so w is of order s. Incompressibility reads

(1/r) ∂(ru)/∂r + ∂w/∂z = 0.   (1)

The second term is of order s/h. The first must balance it, so u is of order sR/h, which is larger than w by the factor R/h.

Now compare the viscous terms in the radial momentum equation. Derivatives across the gap give μu/h², and derivatives along it give μu/R². The second group is smaller by (h/R)² and drops out. With inertia left out, the radial equation becomes

∂p/∂r = μ ∂²u/∂z².   (2)

This sets the scale of the pressure: p is of order μuR/h², that is, μsR²/h³. The axial momentum equation allows a pressure difference across the gap of order μs/h. That is smaller than p by (h/R)², so at leading order p depends on r and t alone.

At the rim the flow turns within a region of size h. The viscous stress there is of order μu/h, which is smaller than the pressure scale μuR/h² by the factor h/R. Without capillarity, the leading-order condition at the rim is therefore

p(R) = 0.   (3)

3. VELOCITY AND PRESSURE

Since ∂p/∂r does not depend on z, equation (2) can be integrated twice over z. The two constants follow from u = 0 at z = 0 and at z = h:

u = −(1/(2μ)) (∂p/∂r) z(h − z).   (4)

The integral of z(h − z) from 0 to h is h³/6. The radial volume flow per unit length of circumference is then

q = ∫₀ʰ u dz = −(h³/(12μ)) ∂p/∂r.   (5)

A second expression for q comes from conservation of volume. Take the cylinder of radius r < R between the faces. Its volume is πr²h, and it shrinks at the rate πr²s. The same volume per unit time must leave through the side, whose circumference is 2πr:

2πr q = πr²s,  hence  q = rs/2.   (6)

Equating (5) and (6) gives the pressure gradient:

∂p/∂r = −6μsr/h³.   (7)

Integrating from r to R with condition (3) gives

p(r) = 3μs(R² − r²)/h³.   (8)

The pressure is highest at the centre and falls as a parabola to zero at the rim. Putting (7) into (4) gives the velocity explicitly:

u = 3sr z(h − z)/h³.   (9)

The axial velocity follows from (1) with w = 0 at z = 0:

w = −s(3z²/h² − 2z³/h³).   (10)

At z = h this equals −s, the velocity of the die, so the solution meets the remaining boundary condition.

4. THE FORCE AT A GIVEN CLOSING SPEED

The normal stress that the liquid exerts on the die contains the pressure and a viscous part 2μ ∂w/∂z. On the die face u vanishes for every r, so ∂(ru)/∂r vanishes there too, and (1) gives ∂w/∂z = 0. The viscous part is zero at the face, and the pressure alone carries the load:

F = ∫₀ᴿ p 2πr dr = (6πμs/h³) ∫₀ᴿ (R²r − r³) dr.

The last integral is R⁴/2 − R⁴/4 = R⁴/4. Therefore

F = 3πμsR⁴/(2h³).   (11)

This is Stefan's squeeze-film law for two discs with a liquid of radius R between them.

The energy balance tests the factor independently. The die does work on the liquid at the rate Fs. With inertia left out and zero excess pressure at the rim, this power is dissipated by viscosity. At leading order the dissipation per unit volume is μ(∂u/∂z)², because the terms with other velocity gradients are smaller by (h/R)². From (9),

∂u/∂z = 3sr(h − 2z)/h³.

The integral of (h − 2z)² over the gap is h³/3, and the integral of 2πr·r² over the disc is πR⁴/2. The total dissipation is

μ · (9s²/h⁶) · (h³/3) · (πR⁴/2) = 3πμs²R⁴/(2h³).

Division by s returns (11).

5. FIXED VOLUME

In (11) the radius R is not a constant of the motion. The patch spreads as it thins, and its volume is

V = πR²h,   (12)

where the bulge or hollow of the rim is left out. The rim has a cross-section of order h² and a length 2πR, so its volume is of order Rh², smaller than V by the factor h/R.

Equation (12) agrees with the flow found above. Differentiating it at constant V gives

dR/dt = (R/2)(s/h).

The mean radial velocity at the rim is q/h at r = R, and by (6) this is also (R/2)(s/h). The rim thus moves with the liquid.

From (12), R² = V/(πh) and R⁴ = V²/(π²h²). Inserting this into (11) gives

F = 3μV²s/(2πh⁵).   (13)

Two of the five powers of h come from the spreading of the patch, and three come from the resistance of the gap. Solving for s = −dh/dt,

dh/dt = −2πFh⁵/(3μV²).   (14)

6. THE SQUEEZE TIME

The right-hand side of (14) is negative for every positive h, so the gap falls steadily and each value of h belongs to one time. The variables separate:

dt = −(3μV²/(2πF)) dh/h⁵.

Integrate from h₀ at t = 0 to h_f at t = t_f. The minus sign exchanges the limits, and F, μ and V stand outside the integral because they are constant:

t_f = (3μV²/(2πF)) ∫ dh/h⁵, taken from h_f to h₀.

The antiderivative of h⁻⁵ is −h⁻⁴/4, so the integral equals (1/h_f⁴ − 1/h₀⁴)/4. This yields

t_f = [3μV²/(8πF)] (1/h_f⁴ − 1/h₀⁴).   (15)

That is the result stated at the start. Four consequences are of direct use to you.

First, the gap at any time follows by replacing h_f with h(t) and solving:

h(t) = h₀ (1 + t/τ)^(−1/4),  τ = 3μV²/(8πFh₀⁴).   (16)

By (12), the radius then grows as R(t) = R₀ (1 + t/τ)^(1/8), where R₀ is the initial radius.

Second, a record of the gap gives the viscosity. Equation (15) says that 1/h⁴ plotted against t is a straight line of slope 8πF/(3μV²). With F and V known, the slope fixes μ.

Third, the last part of the travel takes the most time. The time for a halving from h to h/2 is 15 · 3μV²/(8πFh⁴). The next halving starts from h/2 and takes 16 times as long.

Fourth, the initial gap enters through the factor 1 − (h_f/h₀)⁴, since

t_f = [3μV²/(8πFh_f⁴)] [1 − (h_f/h₀)⁴].

The time therefore stays below 3μV²/(8πFh_f⁴), however thick the patch is at the start, as long as the premises hold. For a small change of the target gap at fixed V, F, μ and h₀, differentiation gives

δt_f/t_f = −[4/(1 − (h_f/h₀)⁴)] δh_f/h_f.   (17)

For a small change of the dispensed volume at fixed gaps, δt_f/t_f = 2 δV/V.

7. CONDITIONS TO CHECK

The edge. Let the die be a square of side L. The centred disc stays inside it while R < L/2. Because R grows as h falls, it is enough to check the end of the motion. With (12) the condition is

h_f > V/(π(L/2)²).   (18)

Once the liquid passes the die edge, (12) no longer gives the radius of the loaded area, and (15) does not apply.

Capillarity. Let γ be the surface tension. A meniscus that spans the gap and meets the faces at contact angles θ₁ and θ₂ has the curvature (cos θ₁ + cos θ₂)/h in the plane containing the axis. Its magnitude is at most 2/h. The rim pressure then differs from ambient by at most 2γ/h, and this shift acts on the whole area πR². The resulting force is at most

F_c = 2πγR²/h = 2γV/h².   (19)

The direct pull of surface tension along the contact line is at most 2πRγ, which is smaller than F_c by the factor h/R. The curvature around the circumference, of order 1/R, gives a force of order πRγ, again smaller by a factor of order h/R.

The bound F_c is largest at the smallest gap. By (11), the closing speed is proportional to the force that drives the flow. If F_c/F stays below a number ε < 1 throughout, the capillary shift leaves the squeeze time between t_f/(1 + ε) and t_f/(1 − ε).

Inertia. Let ρ be the density of the liquid. The velocity of a liquid element changes on the time scale h/s, so the inertial term is of order ρus/h. The viscous term is of order μu/h². Their ratio is of order

N = ρhs/μ.   (20)

By (14), s is proportional to h⁵, so N is proportional to h⁶ and is largest at the start.

8. NUMERICAL ILLUSTRATION

A pre-applied film, softened to a viscosity of 1000 Pa s, is pressed with 150 N. The remaining data describe a model assembly. I take an assumed film volume of 2 mm³, an assumed initial gap of 0.1 mm, an assumed final gap of 0.03 mm and a square die of assumed side 10 mm. The film is a centred round patch, and its viscosity stays constant during the pressing.

The geometry comes first. Equation (12) gives an initial radius of 2.52 mm and a final radius of 4.61 mm. The final radius is below half the side of the die, so the edge stays inside. By (18), this die and this volume admit final gaps above 0.0255 mm. The ratio h/R is 0.0396 at the start and decreases from there, because h falls while R grows.

Next comes the time. The prefactor in (15) is

3μV²/(8πF) = 3.18 × 10⁻⁶ mm⁴ s,

and the bracket is

1/h_f⁴ − 1/h₀⁴ = 1.22 × 10⁶ mm⁻⁴.

Their product is the squeeze time:

t_f = 3.90 s.

The passage from twice the final gap to the final gap takes 94.5 percent of this time. Equation (14) shows why: the closing speed falls from 0.785 mm/s at the start to 0.00191 mm/s at the end. By (17), a target gap smaller by a small fraction lengthens the time by 4.03 times that fraction.

Two checks remain. With an assumed surface tension of 0.03 N/m, the bound (19) at the final gap is 0.133 N. Its ratio to the applied force is below ε = 0.001, so the capillary shift leaves the squeeze time between 3.8940 s and 3.9018 s. With an assumed density of 1200 kg/m³, the ratio (20) at the start is 9.42 × 10⁻⁸, which is much smaller than one.

For this model film, the press must therefore hold its force for 3.90 s to bring the gap from 0.1 mm to 0.03 mm.